# Plasma waves under a gate: speed from the overdrive

## A density that changes and a speed that does not

A GaAs quantum well lies 25 nm below a metal gate, with the gate 0.30 V above threshold. If the gate and the electron sheet are treated as a plain capacitor, the sheet holds $7.96\times10^{11}$ electrons per cm². If part of the 0.30 V must also supply the Fermi energy of the electrons, the density drops to $7.27\times10^{11}$ per cm², almost 9% lower. The speed of a long density wave in an electron fluid is $8.87\times10^{5}$ m/s in both cases. The density enters the restoring force, so its absence from the speed needs an explanation.

## The simplest case: a capacitor and a cold fluid

Electrons of charge $-e$ and mass $m$ form a thin sheet of density $n(x,t)$ and velocity $v(x,t)$ along $x$. The gate is a perfect conductor at fixed potential, long compared with the wave. Let $U(x,t)$ be the local gate-to-channel voltage minus the threshold voltage; its uniform value $U_0$ is the overdrive. For slow variation along $x$, each piece of channel charges like a parallel-plate capacitor:

$$en=CU,\qquad C=\varepsilon_g/d ,$$

where $C$ is the capacitance per area, $d$ the distance from gate to sheet and $\varepsilon_g$ the permittivity between them.

Since the gate potential is fixed, the channel potential is a constant minus $U$. The field along the channel is therefore $+\partial_xU$, and the force on an electron is $-e\,\partial_xU$. Where electrons crowd together $U$ is large, and the force pushes them apart. Without collisions or pressure,

$$\partial_t n+\partial_x(nv)=0,\qquad \partial_t v+v\,\partial_x v=-\frac em\,\partial_xU .$$

Put $n=n_0+n_1$, $U=U_0+U_1$ and $v=v_1$, with small quantities varying as $e^{i(kx-\omega t)}$ and $k>0$. To first order $nv=n_0v_1$, and $v\,\partial_xv$ drops out. Then

$$-i\omega n_1+ikn_0v_1=0,\qquad -i\omega v_1=-\frac em\,ikU_1 ,$$

or

$$\omega n_1=kn_0v_1,\qquad \omega v_1=\frac em kU_1 .$$

Multiply the first equation by $\omega$, insert the second, and use $U_1=en_1/C$:

$$\omega^2n_1=\frac{en_0k^2}{m}U_1=\frac{e^2n_0}{mC}k^2n_1 .$$

The equilibrium relation $en_0=CU_0$ now removes both density and capacitance:

$$\boxed{\;\omega=sk,\qquad s=\sqrt{eU_0/m}\;}$$

A thinner insulator at the same overdrive holds more electrons, but a given ripple of charge produces proportionally less voltage. The two changes cancel.

For the example, $m=0.067\,m_e$ and $e/m_e=1.759\times10^{11}$ C/kg, so

$$s=\sqrt{\frac{1.759\times10^{11}\times0.30}{0.067}}\ \text{m/s}=8.87\times10^5\ \text{m/s}=887\ \text{nm/ps}.$$

At a wavelength of 2 µm the frequency is $s/\lambda=0.444$ THz and the period 2.25 ps.

The linear step requires a small relative ripple. From $\omega n_1=kn_0v_1$ we get $v_1/s=n_1/n_0$, which is also the size of the discarded term $v\,\partial_xv$ relative to $\partial_tv$. As a test, the full nonlinear equations were integrated in time from a ripple with $n_1/n_0=10^{-4}$. The frequency was 0.443715 THz, in agreement with $sk$ to within one part in $10^5$. With the overdrive reduced to one quarter, at fixed $d$, $m$ and wavelength, it fell by the factor 0.500000, as the square root requires.

## What if the charge is not linear in overdrive?

Let the static charging curve be any smooth $U(n)$ that also holds locally in the wave. Then $U_1=(dU/dn)\,n_1$, with the derivative taken at $n_0$, and the same elimination gives

$$s^2=\frac{en_0}{m}\frac{dU}{dn}.$$

For a power law $n\propto U^p$, logarithmic differentiation gives $dn/n=p\,dU/U$, so $dU/dn=U_0/(pn_0)$ and

$$s^2=\frac{eU_0}{pm}.$$

The boxed result is the case $p=1$. It therefore rests on a density proportional to overdrive, and cannot be carried into the bend of the charging curve near threshold.

## How near must the gate be?

The capacitor relation assumed slow variation. To remove that assumption, place the gate at $z=0$, the sheet at $z=d$, and a substrate of permittivity $\varepsilon_s$ at $z>d$. The wave is slow compared with light, $s/c=0.003$, so electrostatics suffices. Away from the sheet the potential ripple obeys $\partial_z^2\varphi=k^2\varphi$. It vanishes at the gate and far below the sheet:

$$\varphi=\varphi_s\frac{\sinh kz}{\sinh kd}\ \ (z<d),\qquad \varphi=\varphi_s e^{-k(z-d)}\ \ (z>d).$$

With $E_z=-\partial_z\varphi$, the fields at the sheet are $+k\varphi_s$ just below it, on the substrate side, and $-k\varphi_s\coth kd$ on the gate side. The jump of $\varepsilon E_z$ equals the sheet charge $-en_1$:

$$k\varphi_s(\varepsilon_s+\varepsilon_g\coth kd)=-en_1 .$$

Since $U_1=-\varphi_s$,

$$U_1=\frac{en_1}{k(\varepsilon_s+\varepsilon_g\coth kd)},\qquad
\omega^2=\frac{e^2n_0k}{m(\varepsilon_s+\varepsilon_g\coth kd)} .$$

Two limits show what the gate does. For $kd\ll1$, $\coth kd\approx1/(kd)$, and

$$k(\varepsilon_s+\varepsilon_g\coth kd)\approx\frac{\varepsilon_g}{d}\left(1+\frac{\varepsilon_s}{\varepsilon_g}kd\right),$$

so that

$$\omega\approx sk\left(1-\frac{\varepsilon_s}{2\varepsilon_g}kd\right).$$

For $kd\gg1$, $\coth kd\to1$ and $\omega^2\to e^2n_0k/[m(\varepsilon_s+\varepsilon_g)]$. The frequency then grows as $\sqrt k$, and there is no common wave speed. A near gate carries an image charge under which the voltage at a point depends on the density at that point; this locality makes the dispersion linear.

In the example $kd=0.0785$, with relative permittivities 12 and 12.9. The first correction is $-0.5\times(12.9/12)\times0.0785=-4.2\%$. The full expression gives 0.426 THz, a change of $-4.1\%$ from $sk$. A direct numerical solution of Poisson's equation, at four values of $kd$ from 0.004 to 3.1, reproduced the formula for $U_1$ to within one part in $10^4$.

## Drift and friction

Let the electrons drift at $v_0$, and let scattering relax their momentum in a time $\tau$. A steady field along the channel balances the friction of the drift, leaving $-(v-v_0)/\tau$ on the right of the force equation. I treat $U_0$ as uniform over a wavelength. With $v=v_0+v_1$, each time derivative is joined by $v_0\partial_x$, so $\omega$ becomes $\omega-kv_0$:

$$(\omega-kv_0)n_1=kn_0v_1,\qquad \left(\omega-kv_0+\frac i\tau\right)v_1=\frac em kU_1 .$$

Elimination as before gives

$$(\omega-kv_0)\left(\omega-kv_0+\frac i\tau\right)=s^2k^2 ,$$

a quadratic equation with the roots

$$\omega=kv_0-\frac{i}{2\tau}\pm\sqrt{s^2k^2-\frac1{4\tau^2}} .$$

**Limit of no friction.** Here $\omega=k(v_0\pm s)$: the flow carries the wave. For $v_0=10^5$ m/s the shift is $v_0/\lambda=0.05$ THz, and the time integration gave 0.494 THz downstream and 0.394 THz upstream. With the low-field mobility used below, $\mu=10$ m²/Vs, the field needed for this drift is estimated as $v_0/\mu=10^4$ V/m. It lowers $U$ by 0.02 V per wavelength, or 7% of $U_0$, which is the price of calling the overdrive uniform. Such a field can also heat the electrons and reduce their mobility, and the price is then higher.

**Weak friction.** At 77 K a mobility of $10^5$ cm²/Vs gives $\tau=\mu m/e=3.81$ ps and $sk\tau=10.6$. The frequency barely moves, from 0.4437 to 0.4432 THz. From this friction alone the amplitude decays as $e^{-t/2\tau}$, with decay time 7.6 ps, and loses about a quarter of its value per period. Viscosity of the electron fluid, left out here, adds to the damping.

**Strong friction.** The wave at rest oscillates only if $2sk\tau>1$. For $sk\tau\ll1$, expansion of the root gives the slow solution

$$\omega\approx-\frac{i}{2\tau}\left[1-(1-2s^2k^2\tau^2)\right]=-is^2\tau k^2 .$$

This is diffusion with coefficient $s^2\tau=(eU_0/m)(\mu m/e)=\mu U_0$. The mass has disappeared, as it should when inertia no longer matters.

Both regimes were tested by time integration with $v_0=10^5$ m/s, for $1/\tau=0.3\,sk$ and $3\,sk$. The complex frequencies agreed with the formula to within one part in $10^4$.

## The Fermi energy and the opening puzzle

Electrons confined to a plane also resist compression because of the exclusion principle. With two spins, the number of states per area below momentum $p$ is $2\pi p^2/(2\pi\hbar)^2=p^2/(2\pi\hbar^2)$. Since $p^2=2mE$, this equals $N_0E$ with $N_0=m/(\pi\hbar^2)$. At zero temperature $E_F=n/N_0$.

If collisions between electrons keep the distribution a disc in velocity space, the pressure is $P=nm\langle v_x^2\rangle$. For a uniform disc of radius $v_F$,

$$\langle v_x^2\rangle=\frac{1}{\pi v_F^2}\int_0^{2\pi}\!\cos^2\theta\,d\theta\int_0^{v_F}\!v^3dv=\frac{v_F^2}{4},$$

so $P=nE_F/2=n^2/(2N_0)$. It adds $-\partial_xP/(mn)=-\partial_xn/(mN_0)$ to the acceleration. The electrostatic part is $-(e^2/mC)\,\partial_xn$, and the two together give

$$\omega^2=\frac{n_0k^2}{m}\left(\frac{e^2}{C}+\frac1{N_0}\right).$$

The static charging curve changes in the same way. The overdrive must supply both the capacitor voltage and the Fermi energy:

$$eU_0=\frac{e^2n_0}{C}+\frac{n_0}{N_0}.$$

This is $n_0$ times the bracket above, so $s^2=eU_0/m$ again. The density falls, the stiffness per electron rises, and their product is fixed by the overdrive.

With $A=e^2N_0/C=10.55$, the charging curve reads $eU_0=(1+A)E_F$. Hence $E_F=300/11.55=26.0$ meV, and the density is reduced by the factor $10.55/11.55=0.913$. Time integration with the pressure included returned $8.874\times10^5$ m/s, the same speed as without it. These statements hold for free electrons. Exchange between electrons, left out here, lowers the chemical potential by 11 to 16 meV at this density in a Hartree–Fock estimate and is not linear in $n$. It brings the density factor to about 0.95 and raises the speed by about 1% at the same overdrive.

At 77 K, $kT=6.6$ meV is not negligible beside $E_F$. If the wave exchanges no heat, the pressure of a two-dimensional gas, which equals its kinetic energy per area, varies as $n^2$, so $dP/dn=2P/n$. The leading low-temperature expansion of the energy gives

$$\frac{2P}{n}=E_F+\frac{\pi^2}{3}\frac{(kT)^2}{E_F}.$$

The last term is 5.6 meV (the full Fermi integral gives 5.2 meV). Compared with $eU_0=300$ meV, and halved by the square root, it raises the speed by about 0.9% at fixed density. If the temperature stayed uniform instead, the change would be 0.09%.

## If electrons do not collide with one another

A rough estimate of the electron–electron collision time, $\hbar E_F/(kT)^2$, is 0.4 ps, and $\omega$ times this is about 1. The example thus sits between the fluid and the collisionless regimes, so the second limit is needed too.

Without collisions the distribution $f=f_0+f_1$ obeys

$$\partial_tf+v_x\partial_xf-\frac em(\partial_xU)\frac{\partial f}{\partial v_x}=0 .$$

To first order,

$$f_1=-\frac{ekU_1}{m}\,\frac{\partial f_0/\partial v_x}{\omega-kv_x}.$$

At zero temperature $f_0$ drops sharply at the Fermi energy, so $\partial f_0/\partial v_x=mv_x\,df_0/dE$ acts only on the Fermi circle. Summing over velocities, with $c=\omega/(kv_F)$ and an average over angle,

$$n_1=eN_0U_1\left\langle\frac{\cos\theta}{c-\cos\theta}\right\rangle .$$

Write the fraction as $-1+c/(c-\cos\theta)$. For $c>1$ the substitution $t=\tan(\theta/2)$ gives

$$\left\langle\frac1{c-\cos\theta}\right\rangle=\frac1\pi\int_{-\infty}^{\infty}\frac{dt}{(c-1)+(c+1)t^2}=\frac1{\sqrt{c^2-1}} .$$

With $U_1=en_1/C$ the condition for a wave is

$$1+\frac1A=\frac{c}{\sqrt{c^2-1}}\quad\Rightarrow\quad c^2=\frac{(1+A)^2}{1+2A}.$$

Now $eU_0=(1+A)mv_F^2/2$, so $v_F^2=2eU_0/[m(1+A)]$ and

$$s^2=c^2v_F^2=\frac{eU_0}{m}\,\frac{2(1+A)}{1+2A}=\frac{eU_0}{m}\left(1+\frac1{1+2A}\right).$$

For large $A$ the electrostatic force dominates and the fluid result returns. For $A\to0$, $s^2\to2eU_0/m=v_F^2$: the wave moves with the fastest electrons. In the example $1+1/22.1=1.045$, and the speed is $9.07\times10^5$ m/s, 2.2% above the fluid value. A numerical average over angle gave the same speed. The wave is about 2.5 times faster than the Fermi speed of $3.69\times10^5$ m/s, so at zero temperature no electron keeps pace with it to absorb its energy.

## Beside real channels

The mass, mobility, permittivities and layer thicknesses are rough typical values for a GaAs well under an AlGaAs barrier. The assumption of a constant mass brings a correction comparable with that of finite $kd$. In a two-band model $E(1+E/E_g)=p^2/2m$; differentiation gives $p/v=m(1+2E/E_g)$. With a rough gap $E_g=1.5$ eV and well levels for infinitely high walls, the mass at the Fermi level is 11% larger and the speed 5% lower. High walls overstate the level energy, and so this shift. Together with finite $kd$ and the collision regime, it suggests trusting the ideal frequency to about 10% at 77 K. One subband suffices: with the same high walls and a constant mass the next lies about 170 meV higher. Real walls and the growth of the mass with energy both reduce this spacing, but it remains well above the Fermi energy of 26 meV. In an undoped barrier the field is 0.11 MV/cm, below the rough breakdown scale of several tenths of a MV/cm, and tunnelling through it is slow beside a 2 ps period. The estimate of 9 µs assumes a barrier 0.25 eV above the electron level and the well mass in the barrier. It is exponentially sensitive to both: band offsets from 0.20 to 0.30 eV give times from about $10^{-4}$ to 60 µs. A doped barrier needs its own estimate, since the charge of the donors can make the field near the gate several times larger.

Temperature of use matters more. With a room-temperature mobility of 7000 cm²/Vs, at the same overdrive and wavelength, $sk\tau=0.743$. The frequency falls by the factor $\sqrt{1-1/(4\times0.743^2)}=0.74$, to 0.33 THz, and the ripple nearly vanishes within one cycle. This figure uses the ideal speed. At 300 K, $kT\approx E_F$ and the wave is near overdamping, so small changes of speed are magnified: finite $kd$ alone gives 0.30 THz, and finite $kd$ with thermal pressure 0.33 to 0.36 THz. For a silicon inversion layer with $m=0.19\,m_e$ and 300 cm²/Vs, $s=5.3\times10^5$ m/s but $sk\tau=0.054$: the disturbance diffuses. Under the linear law, oscillation there would need a wavelength shorter by $0.5/0.054\approx9$, near 0.2 µm. With SiO$_2$, $\varepsilon_s/\varepsilon_g\approx3$, the linear law holds at that wavelength only for an oxide a few nm thick; the full dispersion moves the threshold to 0.14 µm for 10 nm and 0.07 µm for 25 nm. Real gates also end; reflections at their edges and contacts select the allowed $k$, and that selection is outside this calculation. The remaining values are in the numerical output.

## Computed values

```
overdrive U0: 0.3 V
mass / free mass: 0.067
gate to well centre d: 25 nm
well width: 10 nm
relative permittivity, gap: 12
relative permittivity, substrate: 12.9
temperature: 77 K
mobility at 77 K: 1e+05 cm2/Vs
wavelength: 2000 nm
wave number k: 0.003142 1/nm
k*d: 0.07854
capacitance: 0.425 uC/(V cm2)
ideal density: 7.958e+11 1/cm2
ideal wave speed s: 8.874e+05 m/s
ideal wave speed s: 887.4 nm/ps
ideal frequency: 0.4437 THz
simulated frequency: 0.443715 THz
speed ratio at U0/4, simulated: 0.500000
period: 2.254 ps
drift speed in drift test: 1e+05 m/s
downstream frequency with drift: 0.4937 THz
upstream frequency with drift: 0.3937 THz
finite-kd frequency: 0.4257 THz
finite-kd change: -4.06 %
density with Fermi energy: 7.269e+11 1/cm2
Fermi energy: 25.97 meV
Fermi speed: 3.693e+05 m/s
fluid speed with pressure, simulated: 8.874e+05 m/s
coupling A: 10.55
collisionless speed: 9.073e+05 m/s
collisionless change: 2.24 %
kT: 6.635 meV
thermal change of fluid speed: 0.088 %
rough electron collision time: 0.39 ps
omega * that time: 1.1
relaxation time at 77 K: 3.809 ps
s*k*tau at 77 K: 10.62
damped frequency at 77 K: 0.4432 THz
amplitude decay time at 77 K: 7.619 ps
mobility at 300 K: 7000 cm2/Vs
s*k*tau at 300 K: 0.7434
silicon mass / free mass: 0.19
silicon mobility: 300 cm2/Vs
silicon wave speed: 5.27e+05 m/s
silicon s*k*tau: 0.05365
subband spacing: 169 meV
charge shift in well (minus: to gate): -0.2 nm
charge shift / d: -0.78 %
band gap used (rough): 1.5 eV
nonparabolic mass factor: 1.109
nonparabolic speed change: -5.0 %
barrier field: 0.11 MV/cm
barrier height used (rough): 0.25 eV
tunnelling exponent: 19.3
tunnelling time: 8.8 us
barrier height / kT: 37.7
wave speed / light speed: 0.003
```
